# Heat generation in Wachutka's thermodynamic model

## Statement

**Conventions.** $q>0$ is the elementary charge and $k_B$ Boltzmann's constant. $\mathbf J_n,\mathbf J_p$ are electric current densities, $\mu_n,\mu_p$ scalar mobilities, $\phi_n,\phi_p$ quasi-Fermi potentials, so that $-q\phi_n$ is the electrochemical potential of an electron and $+q\phi_p$ that of a hole. $R-G$ is the net recombination rate. The thermoelectric powers $P_n,P_p$ are defined by

$$\mathbf J_n=-qn\mu_n(\nabla\phi_n+P_n\nabla T),\qquad \mathbf J_p=-qp\mu_p(\nabla\phi_p+P_p\nabla T).$$

**Premises.** The state is steady, there is no magnetic field, the fluxes are linear in the gradients, and energy moves only with the carriers and by heat conduction (no radiation escapes).

**Result.** The temperature obeys $-\nabla\cdot(\kappa\nabla T)=H$ with

$$H=\frac{J_n^2}{qn\mu_n}+\frac{J_p^2}{qp\mu_p}+q(R-G)\,[\phi_p+TP_p-\phi_n-TP_n]-T(\mathbf J_n\cdot\nabla P_n+\mathbf J_p\cdot\nabla P_p).$$

The problems below prove this and apply it to a 4H-SiC bipolar drift layer.

## Problem 1: the energy flux

Show that the energy flux is

$$\mathbf j_u=(\phi_n+TP_n)\mathbf J_n+(\phi_p+TP_p)\mathbf J_p-\kappa\nabla T .$$

**Solution.** Define the heat flux $\mathbf j_q=\mathbf j_u-\phi_n\mathbf J_n-\phi_p\mathbf J_p$. The entropy flux is $\mathbf j_q/T$. In the steady state its divergence is the entropy production, whose gradient part is

$$\mathbf j_q\cdot\nabla\frac1T-\frac{\mathbf J_n\cdot\nabla\phi_n}{T}-\frac{\mathbf J_p\cdot\nabla\phi_p}{T}.$$

The forces conjugate to $\mathbf J_n,\mathbf J_p,\mathbf j_q$ are therefore $\mathbf X_n=-\nabla\phi_n/T$, $\mathbf X_p=-\nabla\phi_p/T$ and $\mathbf X_q=\nabla(1/T)=-\nabla T/T^2$. With $\sigma_n=qn\mu_n$ and $\sigma_p=qp\mu_p$, the current laws read

$$\mathbf J_i=T\sigma_i\mathbf X_i+T^2\sigma_iP_i\mathbf X_q,\qquad i=n,p.$$

Onsager's reciprocity makes the coefficient matrix symmetric:

$$\mathbf j_q=T^2\sigma_nP_n\mathbf X_n+T^2\sigma_pP_p\mathbf X_p+L_{qq}\mathbf X_q .$$

Eliminating $\mathbf X_n$ and $\mathbf X_p$ in favour of the currents gives

$$\mathbf j_q=TP_n\mathbf J_n+TP_p\mathbf J_p-\kappa\nabla T,\qquad \kappa=\frac{L_{qq}}{T^2}-T(\sigma_nP_n^2+\sigma_pP_p^2).$$

Thus $\kappa$ is the thermal conductivity at $\mathbf J_n=\mathbf J_p=0$. Adding $\phi_n\mathbf J_n+\phi_p\mathbf J_p$ gives the claim.

## Problem 2: the heat source

Derive $H$ from energy conservation.

**Solution.** Steady energy conservation, $\nabla\cdot\mathbf j_u=0$, gives

$$H=-\nabla\cdot\big[(\phi_n+TP_n)\mathbf J_n+(\phi_p+TP_p)\mathbf J_p\big].$$

The steady continuity equations are $\nabla\cdot\mathbf J_n=q(R-G)$ and $\nabla\cdot\mathbf J_p=-q(R-G)$. The terms with a divergence of a current combine to

$$q(R-G)[\phi_p+TP_p-\phi_n-TP_n].$$

The remaining electron terms are

$$-\mathbf J_n\cdot(\nabla\phi_n+P_n\nabla T)-T\mathbf J_n\cdot\nabla P_n=\frac{J_n^2}{qn\mu_n}-T\mathbf J_n\cdot\nabla P_n ,$$

by the current law. The hole terms follow with $n\to p$ in the indexes and density. Their sum is the stated result.

## Problem 3: nondegenerate bands at uniform temperature

Let both bands be parabolic and nondegenerate, with relaxation times proportional to $\varepsilon^{r_n}$ and $\varepsilon^{r_p}$, where $\varepsilon$ is the kinetic energy and $r_n,r_p>-5/2$. Let $T$ and the gap $E_g=E_c-E_v$ be uniform. Show that, with $\mathbf J=\mathbf J_n+\mathbf J_p$ and electric field $\boldsymbol{\mathcal E}$,

$$H=\mathbf J\cdot\boldsymbol{\mathcal E}+(R-G)\,w_{\rm pair},\qquad w_{\rm pair}=E_g+(5+r_n+r_p)k_BT.$$

**Solution.** At uniform $T$ a current weights each energy by squared velocity, relaxation time and density of states, hence by $\varepsilon\cdot\varepsilon^{r}\cdot\varepsilon^{1/2}$, times the Boltzmann factor. The mean kinetic energy carried is

$$\frac{\int_0^\infty\varepsilon^{5/2+r}e^{-\varepsilon/k_BT}d\varepsilon}{\int_0^\infty\varepsilon^{3/2+r}e^{-\varepsilon/k_BT}d\varepsilon}=\left(\tfrac52+r\right)k_BT .$$

An electron carries this plus $E_c$, a hole this plus $-E_v$. Comparison with Problem 1 gives

$$\phi_n+TP_n=-\frac{E_c+(\frac52+r_n)k_BT}{q},\qquad \phi_p+TP_p=\frac{-E_v+(\frac52+r_p)k_BT}{q}.$$

Their difference, multiplied by $q$, is $w_{\rm pair}$. Since $\nabla E_c=\nabla E_v=q\boldsymbol{\mathcal E}$, both expressions have gradient $-\boldsymbol{\mathcal E}$, and the divergence form of Problem 2 yields the claim.

With $n=N_ce^{-(E_c+q\phi_n)/k_BT}$ and $p=N_ve^{(E_v+q\phi_p)/k_BT}$, where $N_c,N_v$ are the effective densities of states, the powers themselves are

$$P_n=-\frac{k_B}{q}\left[\tfrac52+r_n+\ln\frac{N_c}{n}\right],\qquad P_p=\frac{k_B}{q}\left[\tfrac52+r_p+\ln\frac{N_v}{p}\right].$$

## Problem 4: a drift layer between ideal emitters

A layer $0<x<d$ carries the current density $J>0$ along $x$. Keep the premises of Problem 3 and take constant mobilities, $n=p$ (doping dropped) and $R-G=n/\tau$. The emitters are ideal: $J_n(0)=0$ and $J_p(d)=0$. Find $n(x)$ and the heat $Q=\int_0^dH\,dx$ per area.

Uniform $T$ is the limit of large $\kappa$, in which a finite heat flux $\kappa\nabla T$ needs a vanishing gradient.

**Solution.** The current laws become

$$J_n=q\mu_nn\mathcal E+k_BT\mu_nn',\qquad J_p=q\mu_pn\mathcal E-k_BT\mu_pn'.$$

Put $f_n=\mu_n/(\mu_n+\mu_p)$, $f_p=1-f_n$ and $D_a=2(k_BT/q)\mu_n\mu_p/(\mu_n+\mu_p)$. Eliminating $\mathcal E$ gives

$$J_n=f_nJ+qD_an',\qquad J_p=f_pJ-qD_an'.$$

Continuity then requires $D_an''=n/\tau$, with $qD_an'(0)=-f_nJ$ and $qD_an'(d)=f_pJ$. For $L=\sqrt{D_a\tau}$, $w=d/L$ and $s=x/L$ the solution is

$$n=\frac{JL}{qD_a}\,g(s),\qquad g(s)=\frac{f_n\cosh(w-s)+f_p\cosh s}{\sinh w}.$$

The field follows from the sum of the currents:

$$\mathcal E=\frac{J}{q(\mu_n+\mu_p)n}-\frac{k_BT}{q}(f_n-f_p)\frac{n'}{n}.$$

Its integral is the voltage drop

$$V_d=\frac{k_BT}{q}\left[2f_nf_p\int_0^w\frac{ds}{g(s)}+(f_n-f_p)\ln\frac{g(0)}{g(w)}\right],$$

which does not depend on $J$. Since $\int_0^wg\,ds=1$, the integrated recombination rate is $J/q$. Hence

$$Q=J\left(V_d+\frac{w_{\rm pair}}{q}\right).$$

The divergence form of Problem 2 gives the same heat as

$$Q=J[\phi_p(0)-\phi_n(d)]+JT[P_p(0)-P_n(d)].$$

The second term is the Peltier heat that the carriers bring in through the two faces.

## Problem 5: the 4H-SiC layer

Evaluate Problem 4 for $T=$ 400 K, $J=$ 100 A/cm² and $d=$ 0.01 cm. Use the 4H-SiC gap $E_g=$ 3.26 eV (compiled value, Deguchi 2016, temperature not stated) as the gap at $T$. The model parameters are assumed: $\mu_n=$ 500 cm²/(V s), $\mu_p=$ 80 cm²/(V s), $\tau=$ 2 × 10⁻⁶ s and $r_n=r_p=$ −0.5. Resolve $Q$ into the terms of the general formula.

**Solution.** The diffusion length is $L=$ 0.00308 cm, so $w=$ 3.24. The carrier density is 3.54 × 10¹⁷ cm⁻³ at $x=0$ and 8.33 × 10¹⁶ cm⁻³ at $x=d$. The voltage drop is $V_d=$ 0.150 V, and each recombining pair contributes $w_{\rm pair}=$ 3.40 eV.

From Problem 3, $T\,dP_n/dx=(k_BT/q)\,n'/n$ and $T\,dP_p/dx=-(k_BT/q)\,n'/n$. The last term of $H$ is therefore $-(k_BT/q)(n'/n)(J_n-J_p)$. Integration over the layer gives:

| Term of $H$ | Heat per area (W/cm²) |
|---|---|
| $J_n^2/(qn\mu_n)+J_p^2/(qp\mu_p)$ | 16.1 |
| $q(R-G)[\phi_p+TP_p-\phi_n-TP_n]$ | 340 |
| $-T(J_n\,dP_n/dx+J_p\,dP_p/dx)$ | −1.04 |
| $Q$ | 355 |

Recombination supplies more than nine tenths of the heat in this model layer, and the term with the gradients of $P_n$ and $P_p$ cools it on balance. The local source is 9.76 × 10⁴ W/cm³ at $x=0$ and 2.45 × 10⁴ W/cm³ at $x=d/2$, so the heating is stronger at the hole-injecting face than in the middle.